# Energy width of a Ga⁺ beam between source and beam-limiting aperture

**Question.** Singly charged Ga⁺ ions of mass $m$ = 69.723 amu have been accelerated through $V$ = 30 kV. Between the source and the beam-limiting aperture they form a parallel beam of assumed current $I$ = 100 pA, assumed radius $r$ = 10 µm and assumed length $L$ = 100 mm.

(a) Find the energy width that the random Coulomb forces add over $L$.
(b) By what factor does it grow when $I$ is doubled?

**Premises and conventions.**

- The ions are non-relativistic, with kinetic energy $E_0=eV$, speed $v=\sqrt{2E_0/m}$ and $e>0$.
- They enter at independent random positions and keep their relative positions over $L$.
- Distances are measured from a test ion on the axis, far from the ends of the stream.
- $C=e^2/(4\pi\varepsilon_0)$, and $\lambda=I/(ev)$ is the number of ions per length.
- The width $w$ of a force component $F$ is defined by $\langle e^{ikF}\rangle=1/e_N$ at $k=1/w$, where $e_N$ is the base of natural logarithms.
- A constant axial force $F$ does the work $FL$, so the energy width is $\delta E=wL$.

## Attempt (wrong)

**This attempt is wrong. Its answers must not be used.**

**W1.** The ion density is $n=I/(ev\pi r^2)$ = 6.89 × 10⁶ cm⁻³.

**W2.** The random force has the Holtsmark width $w_H=c_H\,C\,n^{2/3}$, with $c_H=2\pi(4/15)^{2/3}$ = 2.60.

**W3.** Hence
$$\delta E_H=c_H\,C L\left(\frac{I}{\pi e r^2}\right)^{2/3}\left(\frac{m}{2E_0}\right)^{1/3},$$
which gives 136 meV.

**W4.** Since $\delta E_H\propto I^{2/3}$, doubling the current multiplies the width by 1.59.

## The symptom

A single neighbour exerts the force $w_H$ at the distance $s_H=\sqrt{C/w_H}$ = 32.6 µm. This is more than three times the beam radius, so the sphere of radius $s_H$ juts far out of the beam.

In the unbounded gas behind W2, that sphere holds on average $\tfrac{4\pi}{3}ns_H^3$ = 0.997 neighbours. In the beam it holds at most $2\lambda s_H$ = 0.141. The attempt has counted neighbours in empty space.

## The faulty line

The faulty line is **W2**. The density in W1 is correct inside the beam, but the Holtsmark width assumes that this density continues in all directions well beyond $s_H$. It therefore requires $s_H\ll r$, and here $s_H>r$.

## Mended derivation

**Step 1: the general rule.** For independent neighbours, each exerting a force $f$,
$$-\ln\langle e^{ikF}\rangle=\int(1-\cos kf)\,dN,$$
where $dN$ is the mean number of neighbours in a volume or length element.

**Step 2: extended beam, $s_H\ll r$.** Here $dN=n\,d^3R$ and $f=C\cos\theta/R^2$. The integral is
$$\tfrac{4}{15}(2\pi kC)^{3/2}\,n=(kw_H)^{3/2}.$$
This confirms $w_H$ and the law $\delta E_H\propto m^{1/3}I^{2/3}L\,r^{-4/3}V^{-1/3}$ under this condition.

**Step 3: pencil beam.** If the neighbours that matter are much farther away than $r$, they lie practically on a line. Then $dN=\lambda\,d\zeta$ and $|f|=C/\zeta^2$, with $\zeta$ the axial distance. For $k>0$,
$$2\lambda\int_0^\infty\left(1-\cos\frac{kC}{\zeta^2}\right)d\zeta=\lambda\sqrt{2\pi kC}.$$
Setting this equal to 1 at $k=1/w_P$ gives
$$w_P=2\pi\lambda^2C,\qquad \delta E_P=\frac{\pi C L\,m\,I^2}{e^3V}.$$

**Step 4: check the regime.** The relevant distance is $s_P=\sqrt{C/w_P}=1/(\lambda\sqrt{2\pi})$ = 184 µm. The radius is less than a tenth of it, so the pencil-beam form applies. At doubled current $s_P$ is halved, and $r$ is still less than a fifth of it.

The force $w_P$ shifts an ion by $w_PL^2/(4E_0)$ = 3.54 nm during the flight. This is less than a thousandth of $s_P$, in keeping with the premise of fixed relative positions.

**Answers.**

(a) $\delta E_P$ = **4.24 meV**.
(b) Since $\delta E_P\propto I^2$, the width grows by a factor of **4**.

## The same distinction for blur at a focus

Let a segment of length $L$ converge to a focus with half-angle $\alpha$, so that $r=\alpha z$ at distance $z$ from the focus. A transverse force $F$ acting over $dz$ turns the path by $F\,dz/(2E_0)$ and moves the arrival point by $zF\,dz/(2E_0)$.

**Extended beam.** Take the Holtsmark width in each plane, and let each ion keep the direction of its force and its rank in the distribution. Let the condition $s_H\ll r$ hold from $z=L$ down to some $z_1\ll L$, and count the blur from that part. Since $w_H\propto z^{-4/3}$, the integral of $z\,w_H$ is proportional to $L^{2/3}-z_1^{2/3}$, which tends to $L^{2/3}$. The blur is then
$$\delta_H=\frac{3c_HC}{4E_0}\left(\frac{I}{ev\pi\alpha^2}\right)^{2/3}L^{2/3}\propto m^{1/3}I^{2/3}L^{2/3}\alpha^{-4/3}V^{-4/3}.$$
With the other quantities fixed, the usable current scales as $\delta_H^{3/2}$.

**Pencil beam.** A neighbour at axial distance $\zeta$ and transverse offset $\theta z$, with $|\theta|\le\alpha$, exerts the transverse force $C\theta z/|\zeta|^3$. Integration over $z$ gives a displacement of magnitude $a/|\zeta|^3$, with $a=C|\theta|L^3/(6E_0)$. For fixed $|\theta|$ the rule of Step 1 gives
$$2\lambda\int_0^\infty\left(1-\cos\frac{ka}{\zeta^3}\right)d\zeta=2\lambda\,(ka)^{1/3}\,\Gamma(2/3)\sin(\pi/3).$$
Averaging over $\theta$ changes the constant but not the powers of $\lambda$ and $k$. The blur therefore scales as $\lambda^3\propto I^3$, and the usable current scales as the cube root of the blur.

**Full relaxation.** The growth of $\delta E$ in proportion to $L$ rests on fixed relative positions. If the ions instead relax fully to one temperature $T$ in the co-moving frame, their axial rms velocity there is $\sqrt{k_BT/m}$. To first order in this velocity, the rms energy spread in the laboratory is $mv\sqrt{k_BT/m}=\sqrt{2E_0k_BT}$, which does not depend on $L$.

## Size of the error

The ratio of the wrong width to the mended one is
$$\frac{\delta E_H}{\delta E_P}=\left(\frac{4}{15\pi}\right)^{2/3}(\lambda r)^{-4/3}.$$

| Quantity | Wrong attempt | Mended |
|---|---|---|
| Energy width (meV) | 136 | 4.24 |
| Growth on doubling $I$ | 1.59 | 4 |

For this model beam $\lambda r$ = 0.0217, and the attempt overstates the energy width by a factor of **32.0**. It also understates the growth on doubling the current by a factor of 2.52.